# Marcus Capture from Fermi's Golden Rule with Classical Harmonic Surfaces

## Moving atoms, quantum vibrations and a dielectric example

An electron passes from a localized state $i$ to an empty trap state $f$ through a coupling $V$. The initial and final surfaces are $\sum_j\lambda_jq_j^2$ and $\Delta G+\sum_j\lambda_j(q_j-1)^2$, with $\lambda=\sum_j\lambda_j$. Their gap is $X=D-2\sum_j\lambda_jq_j$, with mean $D=\lambda+\Delta G$ and thermal variance $\sigma^2=2\lambda k_BT$. The first half found the rate

$$
k=\frac{2\pi}{\hbar}|V|^2p(0),\qquad
p(0)=\frac{e^{-E_b/k_BT}}{\sqrt{4\pi\lambda k_BT}},\qquad
E_b=\frac{(\lambda+\Delta G)^2}{4\lambda},
$$

where $p(0)$ is the probability density of zero gap. The crossing lies at $q_c=(\lambda+\Delta G)/(2\lambda)$.

The return rate follows from the same formula. Measured from the final minimum by $q_j'=1-q_j$, the two surfaces have the same form with their roles exchanged, and the energy change is $-\Delta G$. The prefactors are equal, so

$$
\frac{k_{i\to f}}{k_{f\to i}}
=\exp\!\left[-\frac{(\lambda+\Delta G)^2-(\lambda-\Delta G)^2}{4\lambda k_BT}\right]
=e^{-\Delta G/k_BT},
$$

because the difference of the squares is $4\lambda\Delta G$. This is detailed balance for two single states.

The derivation held the atoms fixed while the electron made its transition. Suppose instead that they carry the gap through zero at a speed $v=dX/dt$. Near the crossing $X=vt$, and the phase accumulated between the two states is $\int_0^tX\,dt'/\hbar=vt^2/(2\hbar)$. The first-order amplitude for one complete passage is

$$
c_f=-\frac{iV}{\hbar}\int_{-\infty}^{\infty}e^{ivt^2/2\hbar}\,dt .
$$

This Fresnel integral has magnitude $\sqrt{2\pi\hbar/|v|}$, so the transition probability per passage is

$$
P(v)=\frac{|V|^2}{\hbar^2}\,\frac{2\pi\hbar}{|v|}
=\frac{2\pi|V|^2}{\hbar|v|}.
$$

In classical equilibrium, positions and velocities are independent. If $f(v)$ is the distribution of gap speeds, crossings with speeds in $dv$ occur at the rate $p(0)|v|f(v)\,dv$. Multiplication by $P(v)$ and integration give

$$
k=\int p(0)\,|v|f(v)\,\frac{2\pi|V|^2}{\hbar|v|}\,dv
=\frac{2\pi}{\hbar}|V|^2p(0).
$$

A fast passage is less effective, but fast passages are correspondingly more frequent. The speed cancels, and with it the atomic masses, as long as the gap can be treated as linear in time during each passage. The calculation adds the probabilities of successive passages, so it assumes that the phase between the electronic states is lost from one passage to the next. It also requires $P(v)\ll1$ for typical speeds. If $P$ approaches one, the electron follows the coupled surfaces and the rate can no longer grow as $|V|^2$.

The worked example is an electron passing from a shallow tail state to a deeper trap in a porous SiCOH-like interconnect dielectric. The temperature is 398 K, so $k_BT=0.0343$ eV. The reorganization energy is 1.2 eV, the coupling is 1 meV, and the energy change without a field is $-0.20$ eV. The two sites are 1 nm apart along a field of 2 MV/cm, which is 0.2 V/nm. The field lowers the final state relative to the initial one by 0.20 eV, so

$$
\Delta G=-0.20-0.20=-0.40\ \text{eV},\qquad
D=1.20-0.40=0.80\ \text{eV}.
$$

The crossing coordinate and the barrier are

$$
q_c=\frac{0.80}{2.40}=0.333,\qquad
E_b=\frac{0.80^2}{4.80}=0.1333\ \text{eV}.
$$

The barrier is $3.89\,k_BT$, and its Boltzmann factor is 0.0205. The thermal width of the gap is $\sigma=\sqrt{2(1.2)(0.0343)}=0.287$ eV. The golden-rule factor $2\pi|V|^2/\hbar$ is $9.55\times10^9$ eV/s, and $\sqrt{4\pi\lambda k_BT}=0.719$ eV. The rate is therefore

$$
k=\frac{9.55\times10^9}{0.719}\times0.0205\ \text{s}^{-1}
=2.7\times10^8\ \text{s}^{-1},
$$

which corresponds to a capture time of 3.7 ns. The return rate is $2.3\times10^3\ \text{s}^{-1}$. It is smaller by the factor $e^{0.40/0.0343}\approx1.2\times10^5$.

Without the field, and with all other parameters unchanged, the barrier is $1.00^2/4.80=0.2083$ eV and the rate is $3.1\times10^7\ \text{s}^{-1}$. The field thus raises the rate by a factor of 8.9. It lowers the final level by 0.20 eV but the barrier by 0.075 eV, because the slope $dE_b/d\Delta G=q_c$ falls from 0.417 to 0.333 along the way and has the mean value 0.375. A plot of $\ln k$ against field is consequently curved: each further step in field brings a smaller gain, until the barrier vanishes at $\Delta G=-\lambda$. Here that point would require 10 MV/cm, more than a porous film of this kind normally withstands, so only the earlier part of the curve is accessible.

At 300 K, with $V$, $\lambda$ and $\Delta G$ held fixed, the classical rate is $8.8\times10^7\ \text{s}^{-1}$. The apparent activation energy at 398 K is

$$
E_a=0.1333-\tfrac12(0.0343)=0.116\ \text{eV},
$$

which is 13 percent below the barrier. For classical atoms, an Arrhenius slope read directly as the barrier would be wrong by that amount. Quantum vibrations, treated below, lower the slope further. Rates obtained by direct averaging over the surfaces at 300, 400 and 600 K were also solved for a barrier and a power of temperature. They gave 0.1333 eV and $-0.4999$, which confirms that the square-root factor can be separated from the exponential.

The condition of weak coupling can be examined with a vibrational quantum $\hbar\omega=0.05$ eV. For one mode, $\langle\dot q^2\rangle=\omega^2\langle q^2\rangle$, so the gap speed has the root-mean-square value $\omega\sigma$. The mean magnitude of a Gaussian variable is $\sqrt{2/\pi}$ times its root-mean-square value. The average of $P$ over all crossings, each speed being weighted by its crossing frequency, is therefore

$$
\overline P=\frac{2\pi|V|^2}{\hbar\langle|v|\rangle}
=\frac{2\pi|V|^2}{\sqrt{2/\pi}\,\hbar\omega\sigma}
\approx5.5\times10^{-4}.
$$

The numerical output gives $5.3\times10^{-4}$. It uses a twelve-point sum over speeds, which overestimates $\langle|v|\rangle$ by about 3.5 percent because $|v|$ has a cusp at zero. The rate itself is hardly affected, since $|v|P(v)$ is nearly constant. Solving the two-state Schrödinger equation for linear sweeps at these speeds, with the coupling switched on and off slowly, gave 0.999 of the golden-rule rate. Strong crossing is therefore negligible at this coupling. The linear sweep is itself an approximation, since the passage time $\sqrt{\hbar/(\omega\sigma)}$ is about $0.4/\omega$ here. Following the classical harmonic motion of the gap over one period raises the rate by about 2 percent for this mode, and by about 14 percent for $\hbar\omega=0.133$ eV. Because $\overline P$ grows as $|V|^2$, a coupling of 10 meV would raise it to about 0.05, and a few tens of meV would end the weak-coupling regime.

Classical vibrations are a more serious approximation. For one quantum mode the golden rule contains the initial levels $m\hbar\omega$ and the final levels $\Delta G+n\hbar\omega$; the equal zero-point energies have cancelled. It reads

$$
k_{\rm qu}=\frac{2\pi}{\hbar}|V|^2\sum_{m,n}w_m
|\langle n_f|m_i\rangle|^2\,
\delta(\Delta G+n\hbar\omega-m\hbar\omega),
$$

where $w_m$ is the thermal weight of level $m$ and $\langle n_f|m_i\rangle$ is the overlap of the vibrational states. To compare it with a classical rate, write the delta function as a time integral. The sum over levels then becomes

$$
k_{\rm qu}=\frac{|V|^2}{\hbar^2}\int_{-\infty}^{\infty}dt\,
\left\langle e^{iH_it/\hbar}e^{-iH_ft/\hbar}\right\rangle_i ,
$$

where $H_i$ and $H_f$ are the vibrational Hamiltonians and $H_f=H_i+X$. If the commutator of $H_i$ with $X$ is neglected, the product of exponentials becomes $e^{-iXt/\hbar}$. Its time integral is $2\pi\hbar\,\delta(X)$, and the classical starting point returns.

The times that matter show when this is allowed. The classical average of $e^{-iXt/\hbar}$ is $\exp[-iDt/\hbar-\sigma^2t^2/(2\hbar^2)]$. Its exponent is stationary at

$$
t_*=-\frac{i\hbar D}{\sigma^2}
=-i\,\frac{\hbar}{k_BT}\,\frac{D}{2\lambda}
=-i\,q_c\frac{\hbar}{k_BT},
$$

and the width of the Gaussian about this point is $\hbar/\sigma$. Dropping the commutator requires at least that both times be short compared with $1/\omega$. At the stationary point the exponent equals $-E_b/k_BT$. When the barrier is many times $k_BT$, the error of the exponent must therefore also be small in absolute terms, not only relative to the exponent. The use of classical thermal weights requires $\hbar\omega\ll k_BT$. The high-temperature limit satisfies all these conditions, since $\sigma$ also grows with temperature.

A single undamped mode has discrete levels, so its rate must be smoothed before the comparison. In a solid, many modes supply that smoothing. Here the delta function is averaged over one quantum of energy. When $-\Delta G=r\hbar\omega$ with integer $r$, this leaves the final level $n=m+r$ for each $m$, and the density that replaces $p(0)$ is

$$
p_{\rm qu}=\frac1{\hbar\omega}\sum_mw_m|\langle(m+r)_f|m_i\rangle|^2 .
$$

The overlaps were found by diagonalizing the displaced oscillator. With $\hbar\omega=0.05$ eV, all of $\lambda$ in this mode and $k_BT=10\hbar\omega$, the ratio of the quantum to the classical rate is 1.0005, as the limit requires. At 398 K the ratio is 1.37, and at 300 K it is 1.97. If all of $\lambda$ belongs to a stiff mode with $\hbar\omega=0.133$ eV, the ratio at 398 K is 4.4. With levels so far apart, this value depends noticeably on how the delta function is smoothed. The quantum sum includes overlaps between levels below the crossing energy, which the classical average excludes; this contribution is nuclear tunnelling. At 398 K it supplies about 70 percent of the quantum rate for the soft mode and almost 90 percent for the stiff one. It also weakens the temperature dependence. For the soft mode the quantum rate rises by a factor of 2.1 between 300 and 398 K, while the classical rate rises by 3.1. The enhancement depends on there being a barrier. At $\Delta G=-\lambda$ zero-point motion widens the gap distribution and lowers its peak, and the ratio at 398 K falls to about 0.9 for the soft mode and 0.70 for the stiff one.

Two harmonic surfaces do not by themselves guarantee the Marcus barrier. Let the final well be softer by 20 percent, with its minimum energy and position held fixed. In one coordinate the surfaces cross where $\lambda q^2=\Delta G+0.8\lambda(q-1)^2$. With the example's values this becomes

$$
0.24q^2+1.92q-0.56=0 .
$$

The relevant root is $q=0.282$, where the initial energy is 0.095 eV. The other root, $q\approx-8.3$, lies so high in energy that it plays no part. The lower barrier multiplies the rate by $e^{(0.1333-0.0953)/0.0343}\approx3.0$. The density of zero gap also contains the inverse slope $|dX/dq|^{-1}$ at the crossing. The slope is 2.06 eV instead of 2.40 eV, which contributes a further factor of 1.17. Their product agrees with the directly averaged result, an increase by a factor of 3.5. In this comparison $-0.40$ eV is the energy difference of the minima; the free-energy difference is slightly lower because the softer well has more vibrational entropy.

An amorphous dielectric also has a spread of trap energies. If $\Delta G$ has a Gaussian distribution of standard deviation $s$, independent of the thermal motion, the variances add and $\sigma^2$ is replaced by $\sigma^2+s^2$ in the mean rate. For $s=0.10$ eV the mean rate rises by a factor of 1.44. This describes the initial capture rate of an ensemble. The later decay is not a single exponential, because traps with large rates fill first.

The coupling depends strongly on distance. Outside a state of depth $W$, a free-electron wavefunction obeys $\psi''=(2m_eW/\hbar^2)\psi$ and decays as $e^{-\kappa x}$, with $\kappa=\sqrt{2m_eW}/\hbar$. For $W=1.0$ eV, $\kappa=5.12\ \text{nm}^{-1}$. If $V$ follows this decay and $\Delta G$ is held fixed, an additional 0.1 nm multiplies $|V|^2$ by $e^{-2(5.12)(0.1)}=0.36$. At fixed $\Delta G$, an uncertainty of 0.1 nm in the separation therefore changes the rate by a factor of about 2.8, comparable with the effect of the softer final well. If the field is held fixed instead, an extra 0.1 nm along it also lowers $\Delta G$ by 0.02 eV, which reduces the factor to about 2.3. These factors depend on the free-electron mass and on $W=1.0$ eV, both of which are assumptions. A tunnelling mass of $0.5\,m_e$ reduces the fixed-$\Delta G$ factor from 2.8 to 2.1. A depth of 0.2 eV, closer to a shallow tail state, reduces it to 1.6 with the free mass.

Set beside a real interconnect dielectric, the temperature of 398 K (125 °C) is near the upper end of chip operation and within the range of reliability tests. A field of 2 MV/cm belongs to leakage and stress measurements and is well above usual working fields. The values of $\lambda$, $V$ and the trap depth are rough assumptions, since they depend on the defect and are not fixed by the name of the material. Silicon–oxygen stretching vibrations have quanta of roughly 0.13 eV, so the assumption of classical atoms is among those that a real film breaks. If such modes carried all the reorganization energy, the example's rate would rise several-fold, by 4.4 with the smoothing used above; a mixture with softer modes would need its own calculation. A softer final well would raise the rate further, and an uncertain distance changes $V$ itself. The calculated $2.7\times10^8\ \text{s}^{-1}$ is therefore a rough estimate that can be wrong by a factor of ten or more, not a prediction for a particular film.

The formula also needs a change when the electron comes from a metal or a broad band. A carrier with energy $\varepsilon$ above the reference initial level has $\Delta G-\varepsilon$ in place of $\Delta G$, and the rates of all occupied states must be added. Suppose that the density of states $\rho$ and the coupling are constant, and that the occupied states cover the whole range in which the Gaussian is appreciable. Then

$$
k=\frac{2\pi}{\hbar}|V|^2\rho
\int d\varepsilon\,
\frac{e^{-(\lambda+\Delta G-\varepsilon)^2/(4\lambda k_BT)}}
{\sqrt{4\pi\lambda k_BT}}
=\frac{2\pi}{\hbar}|V|^2\rho ,
$$

because the Gaussian is normalized. Both the barrier and the factor $T^{-1/2}$ have disappeared. For a single level, thermal motion of the atoms must itself bring the two electronic energies into resonance; here some occupied state is always resonant. The Gaussian is centred at $\varepsilon=\lambda+\Delta G$. If the occupied states end well below that energy, as they do in a metal with a low Fermi level, the condition fails and a barrier remains.

## Computed results

```
temperature: 398 K
thermal energy kT: 0.03430 eV
reorganization energy: 1.20 eV
zero-field energy change: -0.20 eV
field: 2.0 MV/cm
distance along field: 1.0 nm
energy drop from field: 0.20 eV
energy change dG in field: -0.40 eV
coupling V: 1.0 meV
mean gap lam+dG: 0.80 eV
thermal gap width sigma: 0.2869 eV
crossing coordinate: 0.3333 (no unit)
barrier, formula: 0.13333 eV
barrier, three-mode seam search: 0.13333 eV
barrier over kT: 3.888 (no unit)
Boltzmann factor: 0.02049 (no unit)
golden-rule factor 2 pi V^2/hbar: 9.5458e+09 eV/s
gap density at zero: 0.02850 1/eV
rate prefactor: 1.3274e+10 1/s
capture rate: 2.7203e+08 1/s
capture time: 3.676 ns
return rate: 2.3421e+03 1/s
forward/return ratio: 1.1616e+05 (no unit)
capture rate at 300 K: 8.7997e+07 1/s
zero-field barrier: 0.20833 eV
zero-field capture rate: 3.0543e+07 1/s
rate gain from field: 8.91 (no unit)
apparent activation energy: 0.11618 eV
fitted barrier from rates: 0.13333 eV
fitted power of T: -0.4999 (no unit)
largest error of one-mode averages: 1.6e-04 (relative)
two-mode average/formula: 1.00103 (no unit)
moving-nuclei rate/formula: 0.99912 (no unit)
mean probability per crossing: 5.30e-04 (no unit)
soft vibrational quantum: 0.050 eV
stiff vibrational quantum: 0.1333 eV
quantum/classical, soft, kT = 10 quanta: 1.00050 (no unit)
quantum/classical, soft, 398 K: 1.371 (no unit)
quantum/classical, soft, 300 K: 1.975 (no unit)
quantum/classical, stiff, 398 K: 4.365 (no unit)
rate factor, final well 20% softer: 3.544 (no unit)
trap-energy spread: 0.10 eV
mean-rate factor from spread: 1.439 (no unit)
state depth for tunnelling estimate: 1.0 eV
wavefunction decay constant: 5.123 1/nm
extra distance: 0.1 nm
V^2 factor for extra distance: 0.359 (no unit)
```
